**Polar interlayer thickness: electrostatics and neglected effects**

The program examines t = εᵣV/(4πσ) in atomic units, where t is the interlayer thickness, εᵣ its relative permittivity, V the potential drop and σ the zero-field bound charge per area at each interface. For σ = 0.03 C/m², εᵣ = 10 and V = 3.4 V, it gives 10.03 nm and a field of 3.388 MV/cm. It asserts agreement with a Coulomb-law integral over finite discs and with the balance of dielectric response charge. A nonlinear Poisson solver, with the interlayer kept free of carriers, is used to assert that the outer layers take no drop at the full equilibrium thickness, that the abrupt-depletion relation holds within 4% for the interlayer drop of a 5 nm layer, and that reversed bound charges increase the outer drop. Further assertions compare the pocket level with Airy matching and the closed WKB exponent with direct quadrature. The output shows that admitting carriers to the narrower-gap interlayer lowers its drop at 10.03 nm from 3.614 V to 3.247 V in a semiclassical treatment. It also gives a WKB transmission factor of 7.6 × 10⁻¹⁰ for the unscreened field and a mass of 0.2 at both band edges, so band alignment alone does not ensure strong tunnelling. The material parameters are rough values in the regime of GaN/InGaN/GaN.

## Numerical check

```python
# Result under test: an interlayer with bound sheet charges -sigma (p side) and
# +sigma (n side), relative permittivity eps_r and field-free surroundings
# supplies V = 4 pi sigma t / eps_r (atomic units), so t = eps_r V/(4 pi sigma).
# Numerical work uses nm, V, eV and the elementary charge e.
# zeta_n, zeta_p: Fermi energies measured into the conduction/valence band.
# Material parameters are rough values in the regime of GaN/InGaN/GaN.
import numpy as np
from scipy import constants as c
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, airy

# ---------- inputs ----------
sigma_si = 0.03            # C/m^2
eps_r = 10.0
drop = 3.4                 # V, equal to the outer gap divided by e
gap = 3.4                  # eV, outer layers
gap_i = 2.5                # eV, interlayer
off_c, off_v = 0.6, 0.3    # eV, band offsets (sum = gap - gap_i)
m_e, m_h = 0.2, 1.5        # band-edge masses / electron mass
doping = 0.05              # nm^-3, both sides (5e19 cm^-3)
acceptor_level = 0.17      # eV
temperature = 300.0        # K
breakdown = 3.0            # MV/cm, rough value for GaN
radius = 1.0e4             # nm, device radius
assert abs(gap - gap_i - off_c - off_v) < 1e-12

# ---------- constants in nm, V, e ----------
eps0 = c.epsilon_0 / c.e * 1e-9
eps = eps_r * eps0
h2m = c.hbar**2 / (2 * c.m_e) / c.e * 1e18      # eV nm^2
kT = c.k * temperature / c.e
bohr = c.physical_constants['Bohr radius'][0] * 1e9
hartree = c.physical_constants['Hartree energy in eV'][0]
sigma = sigma_si / c.e * 1e-18                  # e/nm^2

# ---------- derived formula, atomic units ----------
sigma_au = sigma * bohr**2
t0 = eps_r * (drop / hartree) / (4 * np.pi * sigma_au) * bohr
field = 4 * np.pi * sigma_au / eps_r * hartree / bohr   # V/nm

# ---------- Coulomb's law for two finite charged discs ----------
def ring(u):
    return 1 - u / np.sqrt(1 + u * u)

ratio = radius / t0
rings = quad(ring, 0, 10)[0] + quad(ring, 10, ratio, limit=200)[0]
v_disc = 2 * sigma_au / eps_r * 2 * np.pi * (t0 / bohr) * rings * hartree
assert abs(v_disc / drop - 1) < 1e-3            # finite radius costs about t/2R

# ---------- dielectric response balance: vacuum field of net charge ----------
def balance(f):
    response = (eps_r - 1) * eps0 * f
    return eps0 * f - (sigma - response)

f_balance = brentq(balance, 0, 10)
net_sheet = sigma - (eps_r - 1) * eps0 * f_balance
assert abs(f_balance / field - 1) < 1e-6

# ---------- Fermi-Dirac carrier densities ----------
eta_tab = np.linspace(-220, 100, 3201)
s = np.linspace(0, 12, 601)
integrand = s**2 * expit(eta_tab[:, None] - s**2)
fd_tab = 4 / np.sqrt(np.pi) * (s[1] - s[0]) * (
    integrand.sum(axis=1) - 0.5 * integrand[:, -1])
log_fd = CubicSpline(eta_tab, np.log(fd_tab))
exact_half = 2 / np.sqrt(np.pi) * quad(
    lambda x: np.sqrt(x) * expit(1.0 - x), 0, 60, limit=200)[0]
assert abs(np.exp(log_fd(1.0)) / exact_half - 1) < 1e-6

def band_density(mass):
    return 2 * (kT * mass / (4 * np.pi * h2m))**1.5

def carriers(energy, mass):
    """Density and its energy derivative; energy is measured into the band."""
    eta = np.clip(energy / kT, -219, 99)
    dens = band_density(mass) * np.exp(log_fd(eta))
    return dens, dens * log_fd(eta, 1) / kT

zeta_n = brentq(lambda z: carriers(z, m_e)[0] - doping, -1, 1)
zeta_p = brentq(lambda z: carriers(z, m_h)[0] - doping, -1, 1)
v_bi = gap + zeta_n + zeta_p

def acceptor_balance(z):
    ionized = doping / (1 + 4 * np.exp((acceptor_level + z) / kT))
    return carriers(z, m_h)[0] - ionized

zeta_p_partial = brentq(acceptor_balance, -1, 0.5)
v_bi_partial = gap + zeta_n + zeta_p_partial

# ---------- nonlinear Poisson equation, p layer | interlayer | n layer ----------
def poisson(t, sheet, pooling, cells=200, outer=15.0):
    """Return interlayer drop (V) and electrons held in the interlayer (nm^-2)."""
    h = t / cells
    side = int(round(outer / h))
    a, b = side, side + cells
    size = 2 * side + cells + 1
    g = np.ones(size)                      # fraction of each cell in outer layers
    g[a:b + 1] = 0
    g[[a, b]] = 0.5
    dop = np.zeros(size)
    dop[:a + 1] = -doping
    dop[b:] = doping
    fixed = g * dop * h
    fixed[a] -= sheet
    fixed[b] += sheet
    inner = (1 - g) * (1.0 if pooling else 0.0)
    phi = np.linspace(-gap - zeta_p, zeta_n, size)
    for _ in range(1000):
        n, dn = carriers(phi, m_e)
        p, dp = carriers(-phi - gap, m_h)
        ni, dni = carriers(phi + off_c, m_e)
        pi, dpi = carriers(-phi - gap + off_v, m_h)
        rho = g * (p - n) + inner * (pi - ni)
        slope = g * (dp + dn) + inner * (dpi + dni)
        res = (eps * (phi[2:] - 2 * phi[1:-1] + phi[:-2]) / h
               + h * rho[1:-1] + fixed[1:-1])
        mat = np.zeros((3, size - 2))
        mat[0, 1:] = -eps / h
        mat[2, :-1] = -eps / h
        mat[1] = 2 * eps / h + h * slope[1:-1]
        step = solve_banded((1, 1), mat, res)
        biggest = np.max(np.abs(step))
        phi[1:-1] += step * min(1.0, 0.1 / biggest) if biggest > 0 else 0
        if biggest < 1e-9:
            break
    else:
        raise AssertionError('Poisson iteration did not converge')
    electrons = h * np.sum(inner * carriers(phi + off_c, m_e)[0])
    return phi[b] - phi[a], electrons

# Full equilibrium drop: the outer layers should be flat at this thickness.
t_eq = v_bi / field
drop_eq, _ = poisson(t_eq, sigma, False)
assert abs(drop_eq - v_bi) < 1e-5

# Thinner layer: compare with the depletion relation.
t_thin = 5.0
drop_thin, _ = poisson(t_thin, sigma, False)
def depletion_relation(q):
    return (sigma + q) * t_thin / eps + q * q / (eps * doping) - v_bi
q_thin = brentq(depletion_relation, 0, 5)
drop_thin_formula = (sigma + q_thin) * t_thin / eps
# The abrupt-depletion relation omits carrier tails, of order 0.1 V here.
assert abs(drop_thin / drop_thin_formula - 1) < 0.04
drop_reverse, _ = poisson(t_thin, -sigma, False)
assert v_bi - drop_reverse > v_bi - drop_thin > 0

# The example thickness, without and with carriers inside the interlayer.
drop_block, _ = poisson(t0, sigma, False)
drop_pool, n_pool = poisson(t0, sigma, True)
drop_fine, n_fine = poisson(t0, sigma, True, cells=400)
assert drop_pool < drop_block
assert abs(drop_fine - drop_pool) < 0.01

# ---------- electron pocket in the unscreened interlayer field ----------
hx = 0.02
x = np.arange(-1000, int(round(t0 / hx)) + 1) * hx
well = np.where(x > 0, -off_c + field * x, 0.0)
well[1000] = -off_c / 2
kin = h2m / m_e / hx**2
level = eigh_tridiagonal(2 * kin + well, -kin * np.ones(len(x) - 1),
                         select='i', select_range=(0, 0))[0][0]
scale = (h2m / m_e * field**2)**(1 / 3)
wall = off_c / scale
def matching(e):
    ai, aip = airy(-e)[:2]
    return aip - np.sqrt(max(wall - e, 0)) * ai
level_airy = brentq(matching, 1.0, wall) * scale - off_c
assert abs(level - level_airy) < 2e-3
pocket = m_e / (2 * np.pi * h2m) * kT * np.log1p(np.exp((zeta_n - level) / kT))

# ---------- tunnelling exponent: two-band decay constant along the path ----------
path = gap_i / field
def decay(pos):
    u = field * pos
    return np.sqrt(max(u * (gap_i - u), 0) / gap_i * m_e / h2m)
exponent = 2 * quad(decay, 0, path, limit=200)[0]
m_au, gap_au, f_au = m_e, gap_i / hartree, field * bohr / hartree
exponent_formula = np.pi * np.sqrt(2 * m_au) * gap_au**1.5 / (4 * f_au)
assert abs(exponent / exponent_formula - 1) < 1e-5

# ---------- output ----------
def show(label, value, unit, fmt='.3f'):
    print(f'{label}: {value:{fmt}} {unit}'.rstrip())

show('Bound sheet charge', sigma_si * 100, 'uC/cm2', '.2f')
show('Relative permittivity', eps_r, '', '.1f')
show('Required drop', drop, 'V', '.2f')
show('Interlayer field', field * 10, 'MV/cm')
show('Thickness', t0, 'nm', '.2f')
show('Thickness converted', t0 * 10, 'angstrom', '.1f')
show('Net sheet charge after response', net_sheet * c.e * 1e20, 'uC/cm2')
show('Device radius', radius / 1000, 'um', '.1f')
show('Drop from Coulomb sum over discs', v_disc, 'V', '.4f')
show('Finite-radius loss', 100 * (1 - v_disc / drop), '%')
show('Temperature', temperature, 'K', '.0f')
show('Outer gap', gap, 'eV', '.2f')
show('Interlayer gap', gap_i, 'eV', '.2f')
show('Conduction offset', off_c, 'eV', '.2f')
show('Valence offset', off_v, 'eV', '.2f')
show('Electron mass ratio', m_e, '', '.2f')
show('Hole mass ratio', m_h, '', '.2f')
show('Doping on each side', doping * 1e21, 'cm^-3', '.1e')
show('Fermi energy into conduction band', zeta_n, 'eV')
show('Fermi energy into valence band', zeta_p, 'eV')
show('Equilibrium drop, full ionization', v_bi, 'V')
show('Thickness for that drop', t_eq, 'nm', '.2f')
show('Poisson interlayer drop there', drop_eq, 'V')
show('Acceptor level', acceptor_level, 'eV', '.2f')
show('Equilibrium drop, partial ionization', v_bi_partial, 'V')
show('Thickness, partial ionization', v_bi_partial / field, 'nm', '.2f')
show('Thin-layer thickness', t_thin, 'nm', '.1f')
show('Thin-layer drop, Poisson', drop_thin, 'V')
show('Thin-layer drop, depletion relation', drop_thin_formula, 'V')
show('Thin-layer depletion width per side', q_thin / doping, 'nm', '.2f')
show('Outer drop, thin layer', v_bi - drop_thin, 'V')
show('Outer drop, reversed charges', v_bi - drop_reverse, 'V')
show('Example drop, carrier-free interlayer', drop_block, 'V')
show('Example drop, carriers admitted', drop_pool, 'V')
show('Drop shift on halving mesh', drop_fine - drop_pool, 'V', '.1e')
show('Electrons in interlayer, Poisson', n_pool * 1e14, 'cm^-2', '.2e')
show('Electron shift on halving mesh', (n_fine - n_pool) * 1e14, 'cm^-2', '.1e')
show('Bound charge as number density', sigma * 1e14, 'cm^-2', '.2e')
show('Pocket level from n-GaN edge', level, 'eV')
show('Pocket level by Airy matching', level_airy, 'eV')
show('Pocket filling, unscreened field', pocket * 1e14, 'cm^-2', '.2e')
show('Rough GaN breakdown field', breakdown, 'MV/cm', '.1f')
show('Field / GaN breakdown field', field * 10 / breakdown, '', '.2f')
show('Tunnelling path', path, 'nm', '.2f')
show('WKB exponent', exponent, '', '.2f')
show('WKB transmission factor', np.exp(-exponent), '', '.1e')
print('tests ok')
```

It prints:

```
Bound sheet charge: 3.00 uC/cm2
Relative permittivity: 10.0
Required drop: 3.40 V
Interlayer field: 3.388 MV/cm
Thickness: 10.03 nm
Thickness converted: 100.3 angstrom
Net sheet charge after response: 0.300 uC/cm2
Device radius: 10.0 um
Drop from Coulomb sum over discs: 3.3983 V
Finite-radius loss: 0.050 %
Temperature: 300 K
Outer gap: 3.40 eV
Interlayer gap: 2.50 eV
Conduction offset: 0.60 eV
Valence offset: 0.30 eV
Electron mass ratio: 0.20
Hole mass ratio: 1.50
Doping on each side: 5.0e+19 cm^-3
Fermi energy into conduction band: 0.245 eV
Fermi energy into valence band: 0.012 eV
Equilibrium drop, full ionization: 3.657 V
Thickness for that drop: 10.79 nm
Poisson interlayer drop there: 3.657 V
Acceptor level: 0.17 eV
Equilibrium drop, partial ionization: 3.543 V
Thickness, partial ionization: 10.46 nm
Thin-layer thickness: 5.0 nm
Thin-layer drop, Poisson: 2.890 V
Thin-layer drop, depletion relation: 2.955 V
Thin-layer depletion width per side: 2.79 nm
Outer drop, thin layer: 0.767 V
Outer drop, reversed charges: 2.866 V
Example drop, carrier-free interlayer: 3.614 V
Example drop, carriers admitted: 3.247 V
Drop shift on halving mesh: 3.8e-04 V
Electrons in interlayer, Poisson: 1.07e+13 cm^-2
Electron shift on halving mesh: -2.6e+09 cm^-2
Bound charge as number density: 1.87e+13 cm^-2
Pocket level from n-GaN edge: -0.166 eV
Pocket level by Airy matching: -0.166 eV
Pocket filling, unscreened field: 3.44e+13 cm^-2
Rough GaN breakdown field: 3.0 MV/cm
Field / GaN breakdown field: 1.13
Tunnelling path: 7.38 nm
WKB exponent: 20.99
WKB transmission factor: 7.6e-10
tests ok
```
